# Muraki Segregation Profile of an Alloy Well at Constant Exchange Probability: test program

```python
# Result under test: surface segregation with constant exchange probability R.
# A well of N monolayers with nominal fraction x0, then a pure host cap, has
#   x_n = x0*(1 - R**n)               for 1 <= n <= N  (well)
#   x_n = x0*(1 - R**N)*R**(n - N)    for n > N        (cap)
# for covered layers, provided the top-layer fraction A_n never exceeds 1.
# x_n: buried fraction in layer n; A_n: fraction in layer n while uncovered.
# The simulation draws labelled atoms and host partners at random, from anywhere
# in the two layers, and swaps them together for each layer. It does not use
# the closed forms.
import numpy as np
import sympy as sp


def closed_profile(x0, R, N, n):
    if n <= N:
        return x0 * (1 - R**n)
    return x0 * (1 - R**N) * R**(n - N)


def balance_profile(x0, R, N, total):
    """Layer-by-layer balance; returns buried and uncovered fractions."""
    buried, uncovered, carried = [], [], 0
    for n in range(1, total + 1):
        top = (x0 if n <= N else 0) + carried
        carried = R * top
        buried.append(top - carried)
        uncovered.append(top)
    return buried, uncovered


def simulate(x0, R, N, cap, sites, rng):
    """Each site holds 0 (host) or the number of the layer of deposition."""
    layers = []
    for n in range(1, N + cap + 1):
        new = np.zeros(sites, dtype=np.int16)
        if n <= N:
            new[rng.random(sites) < x0] = n
        if layers:
            top = layers[-1]
            trying = np.flatnonzero((top > 0) & (rng.random(sites) < R))
            hosts = np.flatnonzero(new == 0)
            count = min(len(trying), len(hosts))
            movers = rng.permutation(trying)[:count]
            partners = rng.permutation(hosts)[:count]
            new[partners] = top[movers]
            top[movers] = 0
        layers.append(new)
    return layers


rng = np.random.default_rng(12345)
sites = 200000

# Symbolic comparison of the balance with the closed forms
xs, Rs = sp.symbols("x0 R", positive=True)
for N_test in (1, 3, 6):
    sym_buried, _ = balance_profile(xs, Rs, N_test, N_test + 5)
    for n, value in enumerate(sym_buried, start=1):
        assert sp.expand(value - closed_profile(xs, Rs, N_test, n)) == 0

# Worked example
x0, R, N, cap = 0.20, 0.75, 10, 40
layers = simulate(x0, R, N, cap, sites, rng)
sim = np.array([np.mean(layer > 0) for layer in layers])
formula = np.array([closed_profile(x0, R, N, n)
                    for n in range(1, N + cap + 1)])
max_dev = np.max(np.abs(sim[:-1] - formula[:-1]))
assert max_dev < 0.005  # about five standard deviations of the sampling

# Displacement of single atoms between deposition and burial
moves = np.concatenate([layer[layer > 0] * -1.0 + n
                        for n, layer in enumerate(layers, start=1)])
mean_move, var_move = R / (1 - R), R / (1 - R)**2
assert abs(moves.mean() - mean_move) < 0.03
assert abs(moves.var() - var_move) < 0.3
for k in range(6):
    assert abs(np.mean(moves == k) - (1 - R) * R**k) < 0.005

# Decay length from the simulated cap
cap_index = np.arange(N + 1, N + 11)
slope = np.polyfit(cap_index, np.log(sim[N:N + 10]), 1)[0]
decay_length = -1 / np.log(R)
assert abs(slope - np.log(R)) < 0.02

# Conservation and moments from long explicit sums
long_buried, long_top = map(np.array, balance_profile(x0, R, N, 400))
index = np.arange(1, 401)
total = long_buried.sum()
cap_content = long_buried[N:].sum()
deficit = N * x0 - long_buried[:N].sum()
centroid = (index * long_buried).sum() / total
variance = ((index - centroid)**2 * long_buried).sum() / total
assert abs(total - N * x0) < 1e-10
assert abs(cap_content - x0 * R * (1 - R**N) / (1 - R)) < 1e-10
assert abs(deficit - cap_content) < 1e-10
assert abs(centroid - ((N + 1) / 2 + R / (1 - R))) < 1e-9
assert abs(variance - ((N**2 - 1) / 12 + R / (1 - R)**2)) < 1e-8
peak_layer = int(np.argmax(long_buried)) + 1
assert peak_layer == N

# Growth stopped at the end of the well: last layer is uncovered
stopped = simulate(x0, R, N, 0, sites, rng)
surface_sim = np.mean(stopped[-1] > 0)
surface = x0 * (1 - R**N) / (1 - R)
assert surface <= 1
assert abs(surface_sim - surface) < 0.01

# Second case: host partners run out, closed form must fail
x0b, Rb, Nb = 0.30, 0.90, 20
full = simulate(x0b, Rb, Nb, 10, sites, rng)
simb = np.array([np.mean(layer > 0) for layer in full])
formb = np.array([closed_profile(x0b, Rb, Nb, n) for n in range(1, Nb + 11)])
demand = x0b * (1 - Rb**np.arange(1, Nb + 1)) / (1 - Rb)
first_full = int(np.argmax(demand > 1)) + 1
assert np.max(np.abs(simb[:first_full - 2] - formb[:first_full - 2])) < 0.005
assert np.max(np.abs(simb[first_full - 1:Nb - 1] - x0b)) < 0.006
assert abs(simb[9] - formb[9]) > 0.05
for n in range(Nb, Nb + 10):
    assert abs(simb[n - 1] - (1 - Rb) * Rb**(n - Nb)) < 0.005

print(f"Example: x0 = {x0:.2f}, R = {R:.2f}, N = {N} monolayers")
print(f"Simulation: {sites} sites per layer, cap {cap} monolayers")
print("layer  uncovered A_n  buried x_n  simulated x_n (fractions)")
for n in range(1, N + 11):
    print(f"{n:3d}    {long_top[n-1]:.4f}         "
          f"{formula[n-1]:.4f}      {sim[n-1]:.4f}")
print(f"Largest deviation, covered layers: {max_dev:.4f} (fraction)")
print(f"Peak: layer {peak_layer}, fraction {formula[N-1]:.4f}")
print(f"Decay length, formula: {decay_length:.3f} monolayers")
print(f"Decay length, simulated cap: {-1/slope:.3f} monolayers")
print(f"Total content: {total:.4f} monolayers")
print(f"Content carried into cap: {cap_content:.4f} monolayers")
print(f"Share of total in cap: {100*cap_content/total:.1f} percent")
print(f"Mean displacement, formula: {mean_move:.3f} monolayers")
print(f"Mean displacement, simulated: {moves.mean():.3f} monolayers")
print(f"Displacement variance, formula: {var_move:.2f} monolayers^2")
print(f"Displacement variance, simulated: {moves.var():.2f} monolayers^2")
print(f"Centroid of profile: layer {centroid:.3f}")
print(f"Variance of profile: {variance:.3f} monolayers^2")
print(f"Standard deviation of profile: {variance**0.5:.3f} monolayers")
print(f"Uncovered layer N, formula: {surface:.4f} (fraction)")
print(f"Uncovered layer N, simulated: {surface_sim:.4f} (fraction)")
print(f"Second case: x0 = {x0b:.2f}, R = {Rb:.2f}, N = {Nb} monolayers")
print(f"First layer with formal A_n > 1: {first_full}, "
      f"A_n = {demand[first_full-1]:.4f}")
print("layer  closed form  simulated x_n (fractions)")
for n in (1, 2, 3, 4, 10, 19, 20, 21, 25):
    print(f"{n:3d}    {formb[n-1]:.4f}       {simb[n-1]:.4f}")
print("verified")
```

Output:

```
Example: x0 = 0.20, R = 0.75, N = 10 monolayers
Simulation: 200000 sites per layer, cap 40 monolayers
layer  uncovered A_n  buried x_n  simulated x_n (fractions)
  1    0.2000         0.0500      0.0499
  2    0.3500         0.0875      0.0875
  3    0.4625         0.1156      0.1168
  4    0.5469         0.1367      0.1374
  5    0.6102         0.1525      0.1536
  6    0.6576         0.1644      0.1640
  7    0.6932         0.1733      0.1731
  8    0.7199         0.1800      0.1802
  9    0.7399         0.1850      0.1857
 10    0.7549         0.1887      0.1897
 11    0.5662         0.1416      0.1416
 12    0.4247         0.1062      0.1055
 13    0.3185         0.0796      0.0803
 14    0.2389         0.0597      0.0593
 15    0.1792         0.0448      0.0448
 16    0.1344         0.0336      0.0327
 17    0.1008         0.0252      0.0247
 18    0.0756         0.0189      0.0191
 19    0.0567         0.0142      0.0143
 20    0.0425         0.0106      0.0100
Largest deviation, covered layers: 0.0012 (fraction)
Peak: layer 10, fraction 0.1887
Decay length, formula: 3.476 monolayers
Decay length, simulated cap: 3.440 monolayers
Total content: 2.0000 monolayers
Content carried into cap: 0.5662 monolayers
Share of total in cap: 28.3 percent
Mean displacement, formula: 3.000 monolayers
Mean displacement, simulated: 2.996 monolayers
Displacement variance, formula: 12.00 monolayers^2
Displacement variance, simulated: 12.07 monolayers^2
Centroid of profile: layer 8.500
Variance of profile: 20.250 monolayers^2
Standard deviation of profile: 4.500 monolayers
Uncovered layer N, formula: 0.7549 (fraction)
Uncovered layer N, simulated: 0.7518 (fraction)
Second case: x0 = 0.30, R = 0.90, N = 20 monolayers
First layer with formal A_n > 1: 4, A_n = 1.0317
layer  closed form  simulated x_n (fractions)
  1    0.0300       0.0296
  2    0.0570       0.0561
  3    0.0813       0.1120
  4    0.1032       0.2974
 10    0.1954       0.3003
 19    0.2595       0.3023
 20    0.2635       0.1005
 21    0.2372       0.0898
 25    0.1556       0.0594
verified
```
